# Mean-Field and Exact Isotherms of an Attractive One-Dimensional Lattice Gas: test program

```python
# Result under test: an infinite one-dimensional lattice gas with nearest-neighbour
# attraction w has the smooth exact isotherm
#   theta = 1/2 [1 + sinh(u/2) / sqrt(sinh(u/2)^2 + exp(-w/kT))],  u = ln z + w/kT,
# with greatest slope d theta/d ln p = exp(w/2kT)/4, whereas mean-field theory
# gives a coverage jump at u = 0 whenever w/kT > 2.
# Symbols: theta = coverage, z = p/p0 = reduced pressure, bw = w/kT,
# ln_z = ln z, u = ln(p/p_half), p_half = pressure of half coverage.
# Example: chromium vapour on a substrate step; energies are rough model values.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp


def theta_exact(ln_z, bw):
    s = np.sinh((ln_z + bw) / 2)
    return 0.5 * (1 + s / np.sqrt(s**2 + np.exp(-bw)))


def half_range(contrast, bw):
    """u at which the exact coverage equals (1 + contrast)/2."""
    return 2 * np.arcsinh(contrast * np.exp(-bw / 2) / np.sqrt(1 - contrast**2))


def configurations(n_sites):
    return ((np.arange(2**n_sites)[:, None] >> np.arange(n_sites)) & 1).astype(float)


def enumerate_row(n_sites, ln_z, bw, bw2=0.0, ring=True):
    """ln of the grand partition function from all configurations."""
    occ = configurations(n_sites)
    if ring:
        near = (occ * np.roll(occ, -1, axis=1)).sum(axis=1)
        second = (occ * np.roll(occ, -2, axis=1)).sum(axis=1)
    else:
        near = (occ[:, 1:] * occ[:, :-1]).sum(axis=1)
        second = (occ[:, 2:] * occ[:, :-2]).sum(axis=1)
    return logsumexp(ln_z * occ.sum(axis=1) + bw * near + bw2 * second)


def island_sum(n_sites, ln_z, bw):
    """Ring summed over atom number n and island number k, no transfer matrix.
    Returns ln Xi per site, coverage, islands per site, variance(n) per site."""
    n, k = np.meshgrid(np.arange(1, n_sites), np.arange(1, n_sites // 2 + 1))
    keep = (k <= n) & (k <= n_sites - n)
    n, k = n[keep].astype(float), k[keep].astype(float)

    def ln_binomial(a, b):
        return gammaln(a + 1) - gammaln(b + 1) - gammaln(a - b + 1)

    ln_weight = (np.log(n_sites / k) + ln_binomial(n - 1, k - 1)
                 + ln_binomial(n_sites - n - 1, k - 1) + n * ln_z + (n - k) * bw)
    n = np.concatenate([n, [0.0, n_sites]])
    k = np.concatenate([k, [0.0, 0.0]])
    ln_weight = np.concatenate([ln_weight, [0.0, n_sites * (ln_z + bw)]])
    ln_xi = logsumexp(ln_weight)
    prob = np.exp(ln_weight - ln_xi)
    mean = prob @ n
    return (ln_xi / n_sites, mean / n_sites, prob @ k / n_sites,
            prob @ (n - mean)**2 / n_sites)


def omega_mf(theta, ln_z, bw):
    """Mean-field grand potential per site in units of kT."""
    return (-bw * theta**2 - ln_z * theta + theta * np.log(theta)
            + (1 - theta) * np.log(1 - theta))


def ln_z_mf(theta, bw):
    return np.log(theta / (1 - theta)) - 2 * bw * theta


def theta_mf(u, bw):
    """Stable mean-field coverage for u different from zero."""
    low, high = (0.5, 1 - 1e-12) if u > 0 else (1e-12, 0.5)
    return brentq(lambda t: ln_z_mf(t, bw) - (u - bw), low, high, xtol=1e-14)


def order_mf(bw):
    return brentq(lambda m: np.tanh(bw * m / 2) - m, 1e-3, 1.0)


def second_neighbour_matrix(ln_z, bw, bw2):
    matrix = np.zeros((4, 4))
    for a in range(2):
        for b in range(2):
            for c in range(2):
                matrix[2*a + b, 2*b + c] = np.exp(ln_z*c + bw*b*c + bw2*a*c)
    return matrix


def ln_open_row(n_sites, ln_z, bw):
    root = np.exp(ln_z / 2)
    matrix = np.array([[1, root], [root, root**2 * np.exp(bw)]])
    end = np.array([1, root])
    return np.log(end @ np.linalg.matrix_power(matrix, n_sites - 1) @ end)


# ---------- input of the example ----------
temperature = 1300.0       # K
attraction = 0.30          # eV, nearest-neighbour pair
binding = 4.20             # eV, isolated atom at the step
quantum = 0.025            # eV, each of three vibrations of the adsorbed atom
mass_u = 52.0              # atomic mass of chromium, rounded
gas_states = 7             # ground level of the free chromium atom, J = 3
spacing = 0.27             # nm, site spacing along the step
second_attraction = 0.03   # eV
kink_energy = 0.45         # eV
terrace_binding = 3.60     # eV
cohesion = 4.10            # eV, rough value for bulk chromium
excitation, excited_states = 0.95, 30   # eV and number, rough low excited levels

k_ev = const.k / const.e
kt = k_ev * temperature
kt_joule = const.k * temperature
bw = attraction / kt
mass = mass_u * const.atomic_mass
wavelength = const.h / np.sqrt(2 * np.pi * mass * kt_joule)
q_vib = (1 - np.exp(-quantum / kt))**-3
p0 = gas_states * kt_joule / wavelength**3 / q_vib * np.exp(-binding / kt)
p_half = p0 * np.exp(-bw)

# ---------- tests: exact row ----------
for lz, b in [(-1.3, 0.7), (-2.5, bw), (-4.2, 4.0)]:
    assert abs(12 * island_sum(12, lz, b)[0] - enumerate_row(12, lz, b)) < 1e-10
    root = np.sqrt((1 - np.exp(lz + b))**2 + 4 * np.exp(lz))
    lam = 0.5 * (1 + np.exp(lz + b) + np.array([root, -root]))
    assert abs(np.log((lam**12).sum()) - enumerate_row(12, lz, b)) < 1e-10
    per_site, cover, islands, _ = island_sum(300, lz, b)
    assert abs(per_site - np.log(lam[0])) < 1e-9
    assert abs(cover - theta_exact(lz, b)) < 1e-8
    pair_ratio = (cover - islands) * (1 - cover - islands) / islands**2
    assert abs(pair_ratio / np.exp(b) - 1) < 1e-7

peak_slope = np.exp(bw / 2) / 4
_, cover, islands, variance = island_sum(300, -bw, bw)
assert abs(variance - peak_slope) < 1e-8
island_length = 1 + np.exp(bw / 2)
assert abs(cover / islands - island_length) < 1e-7
for u in np.linspace(-3, 3, 13):
    slope = island_sum(300, u - bw, bw)[3]
    formula = np.cosh(u/2) * np.exp(-bw) / 4 / (np.sinh(u/2)**2 + np.exp(-bw))**1.5
    assert abs(slope - formula) < 1e-8 and slope <= peak_slope + 1e-8
for b in (bw, 2 * bw):
    assert abs(island_sum(300, half_range(0.8, b) - b, b)[1] - 0.9) < 1e-7

# ---------- tests: kinetics reach the same coverage ----------
size, lz = 8, 0.4 - bw
occ = configurations(size).astype(int)
rates = np.zeros((2**size, 2**size))
for state in range(2**size):
    for i in range(size):
        neighbours = occ[state, i - 1] + occ[state, (i + 1) % size]
        rate = np.exp(-bw * neighbours) if occ[state, i] else np.exp(lz)
        rates[state ^ (1 << i), state] += rate
        rates[state, state] -= rate
system = rates.copy()
system[-1] = 1.0
right = np.zeros(2**size)
right[-1] = 1.0
stationary = np.linalg.solve(system, right)
assert abs(stationary @ occ.mean(axis=1) - island_sum(size, lz, bw)[1]) < 1e-9

# ---------- tests: mean field ----------
occ = configurations(10)
number = occ.sum(axis=1)
pairs = (occ * np.roll(occ, -1, axis=1)).sum(axis=1)
trial = 0.3
prob = trial**number * (1 - trial)**(10 - number)
functional = prob @ (-bw * pairs - lz * number + np.log(prob)) / 10
assert abs(functional - omega_mf(trial, lz, bw)) < 1e-12

grid = np.linspace(1e-5, 1 - 1e-5, 99999)


def grid_minimum(u, b):
    return grid[np.argmin(omega_mf(grid, u - b, b))]


order = order_mf(bw)
jump = grid_minimum(1e-6, bw) - grid_minimum(-1e-6, bw)
assert abs(jump - order) < 5e-5
assert grid_minimum(1e-6, 1.9) - grid_minimum(-1e-6, 1.9) < 1e-3
assert grid_minimum(1e-6, 2.1) - grid_minimum(-1e-6, 2.1) > 0.3
for u in (-1.0, -0.2, 0.2, 1.0):
    assert abs(grid_minimum(u, bw) - theta_mf(u, bw)) < 5e-5
    assert omega_mf(grid, u - bw, bw).min() > -island_sum(300, u - bw, bw)[0]
spinodal = 0.5 * (1 - np.sqrt(1 - 2 / bw))
lower = grid[grid < 0.5]
lower = lower[lower > 1e-3]
assert abs(lower[np.argmax(ln_z_mf(lower, bw))] - spinodal) < 5e-5
u_up = ln_z_mf(spinodal, bw) + bw
u_down = ln_z_mf(1 - spinodal, bw) + bw

# ---------- test: pressure scale from explicit level sums ----------
box = 1e-6
alpha = const.h**2 / (8 * mass * box**2 * kt_joule)
levels = np.arange(1, int(8 / np.sqrt(alpha)))
z_gas = gas_states * np.exp(-alpha * levels.astype(float)**2).sum()**3
q_sum = np.exp(-np.arange(3000) * quantum / kt).sum()**3
z_counted = p_half * box**3 / kt_joule / z_gas * q_sum * np.exp(binding / kt)
assert abs(z_counted / (p_half / p0) - 1) < 3e-5  # finite box: about 1e-5

# ---------- neglected effects ----------
bw2 = second_attraction / kt
direct = enumerate_row(12, -2.0, bw, bw2)
matrix = second_neighbour_matrix(-2.0, bw, bw2)
assert abs(np.log(np.trace(np.linalg.matrix_power(matrix, 12))) - direct) < 1e-10
step = 1e-3
ln_top = [np.log(np.abs(np.linalg.eigvals(
    second_neighbour_matrix(-bw - bw2 + d, bw, bw2))).max()) for d in (-step, 0, step)]
assert abs((ln_top[2] - ln_top[0]) / (2 * step) - 0.5) < 1e-6
slope_second = (ln_top[2] - 2 * ln_top[1] + ln_top[0]) / step**2

assert abs(ln_open_row(10, -2.0, bw) - enumerate_row(10, -2.0, bw, ring=False)) < 1e-10
kink_weight = 2 * np.exp(-kink_energy / kt)
segment = int(round((1 + kink_weight) / kink_weight))
theta_segment = (ln_open_row(segment, -bw + 1e-4, bw)
                 - ln_open_row(segment, -bw - 1e-4, bw)) / (2e-4 * segment)
row2_shift = (binding - terrace_binding - attraction) / kt
theta_row2 = theta_exact(-bw - row2_shift, bw)
terrace_ratio = np.exp((binding + attraction - terrace_binding - 2*attraction) / kt)
bulk_ratio = np.exp((binding + attraction - cohesion) / kt)
excited = excited_states / gas_states * np.exp(-excitation / kt)
arrival = p_half * (spacing * 1e-9)**2 / np.sqrt(2 * np.pi * mass * kt_joule)

# ---------- output ----------
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"pair attraction w: {attraction:.2f} eV; w/kT: {bw:.4f}")
print(f"step binding E_b: {binding:.2f} eV; vibration quantum: {quantum:.3f} eV")
print(f"Cr mass: {mass_u:.1f} u; gas ground states: {gas_states}")
print(f"thermal wavelength: {wavelength*1e12:.3f} pm")
print(f"vibrational sum q: {q_vib:.2f}")
print(f"pressure scale p0: {p0/const.torr:.3e} Torr")
print(f"half-coverage pressure: {p_half/const.torr:.3e} Torr = {p_half:.3e} Pa")
print(f"mean-field critical temperature: {attraction/(2*k_ev):.1f} K")
print(f"mean-field coverages at jump: {(1-order)/2:.4f} and {(1+order)/2:.4f}")
print(f"mean-field jump height: {order:.4f}")
print(f"metastability-limit coverages: {spinodal:.4f} and {1-spinodal:.4f}")
print(f"metastability limits p/p_half: {np.exp(u_down):.4f} and {np.exp(u_up):.4f}")
print(f"exact greatest slope d(theta)/d(ln p): {peak_slope:.4f}")
print(f"exact mean island length at half coverage: {island_length:.3f} sites")
print(f"exact islands per site at half coverage: {0.5/island_length:.4f}")
print(f"exact pressure ratio spanning the mean-field jump: "
      f"{np.exp(2*half_range(order, bw)):.3f}")
print("p/p_half, exact coverage, mean-field coverage:")
for ratio in (0.50, 0.80, 0.95, 0.99, 1.01, 1.05, 1.25, 2.00):
    u = np.log(ratio)
    print(f"  {ratio:.2f}  {theta_exact(u-bw, bw):.4f}  {theta_mf(u, bw):.4f}")
print(f"p90/p10 without attraction: {np.exp(2*half_range(0.8, 0.0)):.1f}")
print("T (K), w/kT, exact greatest slope, exact p90/p10:")
for t in (1300.0, 600.0, 300.0, 150.0):
    b = attraction / (k_ev * t)
    print(f"  {t:.0f}  {b:.3f}  {np.exp(b/2)/4:.4g}  {np.exp(2*half_range(0.8, b)):.6f}")
print("Neglected effects, from rough inputs:")
print(f"second-neighbour attraction: {second_attraction:.2f} eV")
print(f"  half-coverage pressure factor: {np.exp(-bw2):.3f}; slope: {slope_second:.4f}")
print(f"kink energy: {kink_energy:.2f} eV; mean straight segment: {segment} sites")
print(f"  coverage of open segment at p_half: {theta_segment:.4f}")
print(f"terrace binding: {terrace_binding:.2f} eV")
print(f"  second-row coverage beside a full row at p_half: {theta_row2:.4f}")
print(f"  terrace symmetry-point pressure / p_half: {terrace_ratio:.2f}")
print(f"bulk cohesion: {cohesion:.2f} eV; bulk saturation / p_half: {bulk_ratio:.1f}")
print(f"excited levels: {excited_states} states near {excitation:.2f} eV")
print(f"  excited fraction relative to ground level: {excited:.2e}")
print(f"p_half if adsorbed atom keeps {gas_states} spin states: "
      f"{p_half/gas_states/const.torr:.2e} Torr")
print(f"site spacing: {spacing:.2f} nm; direct arrival time per site: {1/arrival:.0f} s")
print("all good")
```

Printed output:

```
temperature: 1300 K; kT: 0.11203 eV
pair attraction w: 0.30 eV; w/kT: 2.6780
step binding E_b: 4.20 eV; vibration quantum: 0.025 eV
Cr mass: 52.0 u; gas ground states: 7
thermal wavelength: 6.715 pm
vibrational sum q: 124.97
pressure scale p0: 1.300e-06 Torr
half-coverage pressure: 8.932e-08 Torr = 1.191e-05 Pa
mean-field critical temperature: 1740.7 K
mean-field coverages at jump: 0.1104 and 0.8896
mean-field jump height: 0.7792
metastability-limit coverages: 0.2484 and 0.7516
metastability limits p/p_half: 0.7863 and 1.2717
exact greatest slope d(theta)/d(ln p): 0.9538
exact mean island length at half coverage: 4.815 sites
exact islands per site at half coverage: 0.1038
exact pressure ratio spanning the mean-field jump: 3.602
p/p_half, exact coverage, mean-field coverage:
  0.50  0.0983  0.0410
  0.80  0.3038  0.0764
  0.95  0.4513  0.1006
  0.99  0.4904  0.1084
  1.01  0.5095  0.8916
  1.05  0.5463  0.8989
  1.25  0.6962  0.9236
  2.00  0.9017  0.9590
p90/p10 without attraction: 81.0
T (K), w/kT, exact greatest slope, exact p90/p10:
  1300  2.678  0.9538  3.939026
  600  5.802  4.549  1.340261
  300  11.605  82.76  1.016241
  150  23.209  2.74e+04  1.000049
Neglected effects, from rough inputs:
second-neighbour attraction: 0.03 eV
  half-coverage pressure factor: 0.765; slope: 1.2216
kink energy: 0.45 eV; mean straight segment: 29 sites
  coverage of open segment at p_half: 0.4515
terrace binding: 3.60 eV
  second-row coverage beside a full row at p_half: 0.0054
  terrace symmetry-point pressure / p_half: 14.56
bulk cohesion: 4.10 eV; bulk saturation / p_half: 35.5
excited levels: 30 states near 0.95 eV
  excited fraction relative to ground level: 8.89e-04
p_half if adsorbed atom keeps 7 spin states: 1.28e-08 Torr
site spacing: 0.27 nm; direct arrival time per site: 114 s
all good
```
